# How a Ten Percent Error in Surface Binding Energy Affects Sputtering

**Question.** The surface binding energy $U$ of a sputtered solid is known only to ten percent. In a linear collision cascade, how much does this uncertainty change the predicted sputter yield and the most probable energy of the emitted atoms? How do the two changes scale with the error in $U$, and when does the estimate fail?

**Answer.** Both quantities follow from one energy spectrum, that of the atoms moving inside the solid, once a surface barrier has filtered it. The estimate therefore needs the spectrum inside, the escape condition, and the dependence of the result on $U$.

## The model and what is held fixed

An incoming ion sets atoms of the solid in motion. These primary recoils strike further atoms and start cascades. In a linear cascade, moving atoms are so sparse that they collide only with atoms at rest. I take equal-mass hard spheres, with no energy loss to electrons and no binding energy in the bulk. Every primary starts with energy $T$, in a random direction.

Let $F$ be the energy deposited in cascades per unit depth and per ion, and $\lambda$ the mean free path between collisions, at first independent of energy. Both are held fixed while $U$ varies, so the estimate isolates the error in $U$. If a change of surface composition alters $U$, it may alter $F$ and $\lambda$ too, and those changes must be added.

Energies are in electronvolts and lengths in nanometres, the natural units here.

## The energy spectrum inside the solid

In a hard-sphere collision the struck atom receives the velocity component along the line of centres. For impact parameter $b$ and sphere diameter $D$, its energy is $t=T(1-b^2/D^2)$. The collision probability is proportional to the area element $\pi\,d(b^2)$, so $t$ is uniformly distributed between $0$ and $T$. The same then holds for the energy $T-t$ of the other atom.

Let $G(T,\varepsilon)\,d\varepsilon$ be the mean number of free flights that begin with energy in $d\varepsilon$ during one cascade, including the first flight of the primary. After the first collision, two atoms start cascades of their own, which gives

$$
G(T,\varepsilon)=\delta(T-\varepsilon)+\frac{2}{T}\int_\varepsilon^T G(T',\varepsilon)\,dT' .
$$

The lower limit is $\varepsilon$ because an atom with less energy cannot produce a flight at $\varepsilon$. Write $G=\delta(T-\varepsilon)+g$. For $T>\varepsilon$ the delta function contributes 1 to the integral, so

$$
Tg(T)=2+2\int_\varepsilon^T g(T')\,dT' .
$$

Differentiation with respect to $T$ gives $g+Tg'=2g$, or $Tg'=g$. Hence $g=cT$. Just above $T=\varepsilon$ the integral vanishes and $g=2/\varepsilon$, so $c=2/\varepsilon^2$ and

$$
G(T,\varepsilon)=\delta(T-\varepsilon)+\frac{2T}{\varepsilon^2}.
$$

There are $F/T$ primaries per unit depth and per ion, and each flight has mean length $\lambda$. The track length per unit depth and unit energy is therefore

$$
\phi(\varepsilon)=\lambda\frac{F}{T}G(T,\varepsilon)
=\frac{\lambda F}{T}\,\delta(T-\varepsilon)+\frac{2\lambda F}{\varepsilon^2}.
$$

The second term does not contain $T$, except that it ends at $\varepsilon=T$.

This is the flux in a uniform, infinite medium. I use it at the surface as well, which neglects the fact that no atoms return from the vacuum. That approximation affects the absolute yield and, more weakly, its dependence on $U$: slow atoms have more collisions behind them, so their predecessors had more chances to leave the solid. For the same cascade in a half-space, where escaping atoms are lost and the others are reflected at the barrier, the yield at $U=4$ eV is lower by about 12% for $T=400$ eV and about 24% for $T=4000$ eV, while $d\ln Y/d\ln U$ changes only to roughly −0.95. The formulas below do not include this.

## Passing the surface barrier

The surface is a planar barrier of height $U$. It acts on the normal motion alone, so an atom with direction cosine $\mu$ to the outward normal escapes if $\varepsilon\mu^2>U$.

A track crossing a layer of thickness $dz$ has length $dz/|\mu|$ inside it. The number of crossings is thus $|\mu|$ times the track length per unit depth. Random primary directions make the flux isotropic, so a fraction $d\mu/2$ of it lies in $d\mu$. The escaping current per unit energy is

$$
\frac{\phi(\varepsilon)}{2}\int_{\sqrt{U/\varepsilon}}^1\mu\,d\mu
=\frac{\phi(\varepsilon)}{4}\left(1-\frac{U}{\varepsilon}\right).
$$

An escaping atom has energy $E=\varepsilon-U$ outside. Inserting the continuous part of $\phi$ gives

$$
\frac{dY}{dE}=\frac{2\lambda F}{4\varepsilon^2}\,\frac{\varepsilon-U}{\varepsilon}
=\frac{\lambda F}{2}\,\frac{E}{(E+U)^3}.
$$

## The most probable energy

"Most probable" here means the maximum of this spectrum: emitted atoms per unit energy, summed over all directions. A spectrum per unit speed has an extra factor proportional to $\sqrt E$ and peaks elsewhere. The derivative is

$$
\frac{d}{dE}\frac{E}{(E+U)^3}
=\frac{(E+U)-3E}{(E+U)^4}
=\frac{U-2E}{(E+U)^4}.
$$

It changes from positive to negative at

$$
E^*=\frac U2 .
$$

## The yield

The continuous part of the yield is the integral over inside energies from $U$ to $T$:

$$
\frac{\lambda F}{2}\int_U^T\left(\frac1{\varepsilon^2}-\frac U{\varepsilon^3}\right)d\varepsilon
=\frac{\lambda F}{2}\left[\frac1U-\frac1T-\frac U2\left(\frac1{U^2}-\frac1{T^2}\right)\right]
=\frac{\lambda F}{4}\left(\frac1U-\frac2T+\frac U{T^2}\right).
$$

The first flights, from the delta function in $\phi$, add

$$
\frac{\lambda F}{4T}\left(1-\frac UT\right)
=\frac{\lambda F}{4}\left(\frac1T-\frac U{T^2}\right).
$$

The terms in $U/T^2$ cancel in the sum:

$$
Y=\frac{\lambda F}{4}\left(\frac1U-\frac1T\right)
\;\longrightarrow\;\frac{\lambda F}{4U}\qquad(T\gg U).
$$

## How large the changes are

Let the binding energy be $U(1+\delta)$ instead of $U$. For $T\gg U$,

$$
\frac{Y(\delta)}{Y(0)}=\frac1{1+\delta}=1-\delta+\delta^2-\dots,\qquad
\frac{E^*(\delta)}{E^*(0)}=1+\delta .
$$

To first order the relative changes are equal and opposite. The yield also has a second-order term, $\delta^2=0.01$ for a ten percent error, which makes its response unequal for the two signs of $\delta$.

Take the round model values $U=4$ eV, $\lambda=0.25$ nm and $F=160$ eV/nm. The central results are

$$
Y=\frac{0.25\times160}{4\times4}=2.50\ \text{atoms per ion},\qquad
E^*=\frac{4}{2}\ \text{eV}=2.00\ \text{eV}=0.0735\ \text{hartree}.
$$

| $U$ (eV) | $Y$ (atoms/ion) | change in $Y$ | $E^*$ (eV) | change in $E^*$ |
|---|---|---|---|---|
| 3.6 | 2.78 | +11.1% | 1.80 | −10% |
| 4.0 | 2.50 | 0 | 2.00 | 0 |
| 4.4 | 2.27 | −9.1% | 2.20 | +10% |

A ten percent uncertainty in $U$ thus means about ten percent in each prediction, with opposite signs. The two errors are not independent, because in this limit

$$
YE^*=\frac{\lambda F}{4U}\,\frac U2=\frac{\lambda F}{8},
$$

which is 5.0 eV atoms per ion in all three rows. If $\lambda F$ is known, a measured peak energy therefore fixes the yield within this model, without separate knowledge of $U$.

The upward shift of the peak does not mean that a higher barrier increases the number of energetic atoms emitted. At fixed $E$, raising $U$ multiplies the spectrum by

$$
\left(\frac{E+U}{E+U(1+\delta)}\right)^3<1\qquad(\delta>0).
$$

Fewer atoms emerge at every energy. The factor is smallest at $E=0$, where it equals $(1+\delta)^{-3}$, and it approaches 1 for $E\gg U$. The slow atoms are suppressed most, so the maximum moves up while the area under the curve shrinks.

## When the primaries have little energy

For finite $T$ the logarithmic sensitivity of the yield is

$$
\frac{d\ln Y}{d\ln U}
=\frac{U(-1/U^2)}{1/U-1/T}
=-\frac1{1-U/T}.
$$

At $T=400$ eV this is −1.01, and the simple estimate is adequate as long as the primaries start in random directions. At $T=20$ eV it is −1.25. The central yield is then 2.00 atoms per ion, and a ten percent rise in $U$ gives

$$
\frac{1/4.4-1/20}{1/4-1/20}-1=-11.4\%,
$$

while a ten percent fall gives +13.9%. The barrier now takes a noticeable part of the available energy range, so the yield reacts more strongly.

The peak does not share this sensitivity. The continuous spectrum keeps its shape and merely ends at $E=T-U$. Its maximum stays at $U/2$ as long as $U/2<T-U$, that is, $T>3U/2$. The first flights add a separate line at $E=T-U$. It carries the fraction $U/T$ of the yield: 20% at $T=20$ eV and two thirds at $T=3U/2$. A spread of primary energies merges this line with the continuum and can move the maximum. For primaries distributed as $1/T$ up to 20 eV the peak lies at 1.84 eV and shifts by about 9% for a ten percent change of $U$, while the yield changes by −15% or +19%. As $T$ approaches $U$, the sensitivity of the yield diverges because the yield itself vanishes. So few collisions then contribute that an isotropic cascade is no longer a credible picture.

Isotropy can fail much earlier than this. Primaries set in motion by an ion travel on average into the solid, and collisions conserve their momentum. A momentum proportional to $\sqrt T$ is shared among a number of atoms of order $T/\varepsilon$, each with momentum proportional to $\sqrt\varepsilon$, so the mean direction cosine falls only as $\sqrt{\varepsilon/T}$. The correction to the yield is then of relative order $\sqrt{U/T}$ instead of $U/T$. In the same uniform medium at $T=400$ eV, the sensitivity is about −1.15 for primaries spread over the inward hemisphere. It is about −1.5 for primaries sent straight inward, whose yield is about half the isotropic value.

## When the mean free path depends on energy

Real atoms are softer than hard spheres, and faster atoms tend to travel farther between collisions. A simple way to examine this is to keep the uniform energy sharing but set $\lambda(\varepsilon)=\lambda_0(\varepsilon/\varepsilon_0)^s$ with $0\le s<1$. The number of flights $G$ is unchanged, since it depends on energy sharing alone, but each flight has a new length. The continuous spectrum becomes proportional to $E(E+U)^{s-3}$, and

$$
\frac{d}{dE}\,E(E+U)^{s-3}
=(E+U)^{s-4}\left[U-(2-s)E\right]
\quad\Rightarrow\quad E^*=\frac{U}{2-s}.
$$

For $T\gg U$ the first flights contribute in proportion to $T^{s-1}$, which tends to zero. The yield then scales as

$$
Y\propto\int_U^\infty\left(\varepsilon^{s-2}-U\varepsilon^{s-3}\right)d\varepsilon
=U^{s-1}\left(\frac1{1-s}-\frac1{2-s}\right)
=\frac{U^{s-1}}{(1-s)(2-s)} .
$$

The peak remains proportional to $U$, so its relative change is still $\delta$. The yield changes by only $-(1-s)\delta$ to first order. For $s=0.25$ the central peak lies at 2.29 eV, and the yield changes by −6.9% or +8.2% when $U$ rises or falls by ten percent. The directions remain opposite, but the magnitudes no longer match, and $YE^*\propto U^s$ is no longer constant.

The large-$T$ limit is also reached more slowly, because the leading correction is of relative order $(U/T)^{1-s}$ instead of $U/T$. At $T=400$ eV the changes are −7.1% and +8.5%.

## How far the numbers have been checked

The formulas were tested against simulated cascades that follow collision energies, directions and random path lengths and count the escaping atoms. For $T=400$ eV and constant $\lambda$, the simulated yield is $2.472\pm0.005$ atoms per ion, against 2.475 from the formula. The largest deviation among the three central yields occurs for $s=0.25$: $3.692\pm0.008$ against 3.678, about two standard errors. The emitted spectra below 8 eV, divided into bins of 1 eV, were also compared with the formula, including those for $T=20$ eV. Every bin agreed within five standard errors.

The simulation counts crossings of a plane in a uniform medium. It therefore tests the cascade algebra and the average over escape directions, but not the neglect of the vacuum side. The escape condition of the planar barrier and the assumption of sparse, isotropic cascades are built into the simulation, so they are not tested either. For a particular material these can matter more than ten percent in $U$, and the yield of 2.5 atoms per ion is a model value. The useful result is the relative response: for $T\gg U$, primaries without a strong preferred direction and a nearly constant mean free path, the yield follows $1/U$ and the peak energy follows $U$ in this model. At a real surface, where escaped atoms do not return, the $1/U$ law is only approximate.

## Numbers as computed

```
Central surface binding energy: 4.00 eV
Relative uncertainty: 10.0 %
Mean free path: 0.250 nm
Deposited energy: 160.0 eV/nm per ion
Large-T limit, constant mean free path:
U=3.60 eV: yield=2.7778 atoms/ion, change=+11.11 %
  peak=1.8000 eV = 0.066149 hartree, change=-10.00 %
  yield times peak=5.0000 eV atoms/ion
U=4.00 eV: yield=2.5000 atoms/ion, change=+0.00 %
  peak=2.0000 eV = 0.073499 hartree, change=+0.00 %
  yield times peak=5.0000 eV atoms/ion
U=4.40 eV: yield=2.2727 atoms/ion, change=-9.09 %
  peak=2.2000 eV = 0.080849 hartree, change=+10.00 %
  yield times peak=5.0000 eV atoms/ion
Finite-T formula and Monte Carlo (standard errors in brackets):
T=400 eV, path exponent s=0.00:
  central yield: formula 2.4750, MC 2.4721 (0.0053) atoms/ion
  U -10 %: yield formula +11.22 %, MC +11.19 (0.06) %
  U +10 %: yield formula -9.18 %, MC -9.19 (0.04) %
  flights starting at 5-10 eV: formula 80.000, MC 80.006 (0.036)
T=20 eV, path exponent s=0.00:
  central yield: formula 2.0000, MC 1.9986 (0.0054) atoms/ion
  U -10 %: yield formula +13.89 %, MC +13.98 (0.09) %
  U +10 %: yield formula -11.36 %, MC -11.38 (0.06) %
  flights starting at 5-10 eV: formula 4.000, MC 4.000 (0.002)
T=400 eV, path exponent s=0.25:
  central yield: formula 3.6779, MC 3.6922 (0.0075) atoms/ion
  U -10 %: yield formula +8.52 %, MC +8.50 (0.04) %
  U +10 %: yield formula -7.15 %, MC -7.16 (0.03) %
  flights starting at 5-10 eV: formula 80.000, MC 79.977 (0.034)
d ln(yield)/d ln(U), T=400 eV, s=0: -1.0101
d ln(yield)/d ln(U), T=20 eV, s=0: -1.2500
Large-T limit, path exponent s=0.25:
U=3.60 eV: yield change=+8.22 %, peak=2.0571 eV
U=4.00 eV: yield change=+0.00 %, peak=2.2857 eV
U=4.40 eV: yield change=-6.90 %, peak=2.5143 eV
```
